# Does a zero-bias conductance dip in a magnetic tunnel junction prove magnons?

**Question.** I am studying a CoFeB/MgO/CoFeB junction at 4.2 K. In the parallel state, $G=dI/dV$ has a minimum at zero bias and rises by about 2 % up to 50 mV. The second derivative $d^2I/dV^2$ has a peak near 1.4 mV. I read this as magnon emission: tunnelling electrons need bias to create magnons, so new channels open as $|V|$ grows. Is the dip sufficient evidence? If not, what should I measure next?

**Answer.** The dip is not sufficient evidence. Your picture of magnon emission is sound, but the inference from dip to magnon fails, because electron repulsion in a disordered electrode can also give a dip. The next thing to measure is the same curve in the antiparallel state.

### A dip without magnons

Take two identical, diffusive, three-dimensional electrodes. Let $D$ be the diffusion constant, first taken equal for both spins, and measure energy $E$ from the Fermi level. I work to first order in a statically screened interaction and keep only its exchange part; the last section says what this leaves out.

The exchange energy between eigenstates $m$ and $n$ involves $M_{mn}=\langle m|e^{i\mathbf q\cdot\mathbf r}|n\rangle$. In time $t$ a diffusing electron acquires a Gaussian displacement of variance $2D|t|$ along $\mathbf q$, so the average of $e^{i\mathbf q\cdot\Delta\mathbf r}$ is $e^{-Dq^2|t|}$. Its Fourier transform gives, with $\Gamma_q=\hbar Dq^2$,

$$\sum_n|M_{mn}|^2\,\delta(E_n-E_m-E)=\frac1\pi\frac{\Gamma_q}{\Gamma_q^2+E^2}.$$

States close in energy therefore overlap strongly. I tested this on a cube of $12^3$ sites with unit hopping and random site energies spread over a width of 8. Doubling $q^2$ widened the distribution by 1.88; diffusion predicts 2, ballistic motion 1.41.

The bare repulsion $v_q=e^2/(\varepsilon_0q^2)$ is screened to $U=v_q/(1+v_qN)\to1/N$ at small $q$, where $N$ is the total density of states. Exchange with occupied states of the same spin lowers a level by

$$\Sigma(E)=-U\int\!\frac{d^3q}{(2\pi)^3}\int_{-\infty}^{0}\!dE'\,\frac1\pi\frac{\Gamma_q}{\Gamma_q^2+(E-E')^2}.$$

With $x=E-E'$ the inner integral runs from $E$ to $\infty$. Differentiating its lower limit cancels the minus sign:

$$\frac{d\Sigma}{dE}=L(E)=U\int\!\frac{d^3q}{(2\pi)^3}\,\frac1\pi\frac{\Gamma_q}{\Gamma_q^2+E^2}>0.$$

A level interval $dE$ is stretched to $(1+L)\,dE$ while the number of levels in it is unchanged, so the density of states is multiplied by $1/(1+L)\simeq1-L$. The suppression is strongest at the Fermi level. Using $d^3q\to4\pi q^2dq$ and $q^2/\Gamma_q=1/(\hbar D)$,

$$L(0)-L(E)=\frac{U}{2\pi^3\hbar D}\int_0^\infty\!dq\,\frac{E^2}{\Gamma_q^2+E^2}.$$

Set $q=x\sqrt{|E|/\hbar D}$ and use $\int_0^\infty dx/(1+x^4)=\pi/(2\sqrt2)$:

$$L(0)-L(E)=b\sqrt{|E|},\qquad b=\frac{U}{4\sqrt2\,\pi^2(\hbar D)^{3/2}}.$$

The constant $L(0)$ only rescales the overall conductance at this order, and I drop it. Each electrode then contributes a relative change $b\sqrt{e|V|}$ to $G$ at zero temperature, a cusp-shaped dip.

### Temperature and the second derivative

At temperature $T$ the occupation in $\Sigma$ becomes the Fermi function $f$. Integration by parts gives $d\Sigma/dE=\int L(E-E')[-f'(E')]dE'$, one thermal smearing. Tunnelling from the other electrode adds a second. In units of $kT$, the two combine into $h(u)=\int f'(x)f'(x+u)\,dx$.

To evaluate it, define $S(u)=\int f(x)[1-f(x+u)]dx$. The identity $f(x)[1-f(x+u)]=[f(x)-f(x+u)]/(1-e^{-u})$ and $\int[f(x)-f(x+u)]dx=u$ give $S=u/(1-e^{-u})$. Differentiating the definition twice and integrating once by parts gives $S''=h$. Since $S=u/2+y\coth y$ with $y=u/2$,

$$h(u)=\frac{y\coth y-1}{2\sinh^2y}.$$

Both electrodes together multiply the conductance by

$$F(V,T)=1+2b\sqrt{kT}\,\Phi\!\left(\frac{eV}{kT}\right),\quad \Phi(v)=\int\!\sqrt{|v+u|}\,h(u)\,du.$$

At 4.2 K its slope, which sets $d^2I/dV^2$, peaks near 1.4 mV, or $3.9\,kT/e$. Your second-derivative peak can therefore arise without any magnon. In this model its position is proportional to $T$.

### Why the magnetoresistance ratio can stay constant

Let tunnelling conserve spin, with a matrix element common to all channels, and let the majority and minority densities be proportional to $1+p$ and $1-p$. The elastic weights are

$$g_P=(1+p)^2+(1-p)^2=2(1+p^2),\qquad g_{AP}=2(1-p^2).$$

If the relative suppression is the same for both spins, every channel contains the same current integral. Hence $G_P=g_PF$, $G_{AP}=g_{AP}F$, and

$$\mathrm{TMR}=\frac{G_P}{G_{AP}}-1=\frac{g_P}{g_{AP}}-1$$

at any $V$ and $T$ for which these assumptions hold. The difference $G_P-G_{AP}=(g_P-g_{AP})F$ does dip, so plot the ratio.

Equal suppression is a real condition. Exchange acts within one spin species, so different diffusion constants give different changes $\delta_M$ and $\delta_m$ of the majority and minority densities between zero and finite bias. To first order,

$$\begin{aligned}\Delta\ln\frac{G_P}{G_{AP}}&=\frac{2[(1+p)^2\delta_M+(1-p)^2\delta_m]}{(1+p)^2+(1-p)^2}-\delta_M-\delta_m\\&=(\delta_M-\delta_m)\frac{2p}{1+p^2}.\end{aligned}$$

If majority electrons diffuse faster, $\delta_M<\delta_m$ and TMR falls with bias. A falling TMR therefore does not prove magnon emission either.

### What magnons do differently

Creating a magnon lowers the spin of its magnet by $\hbar$ along the majority-spin direction, so the electron gains $\hbar$ along that direction. Below, "up" and "down" are spin directions, and each magnet is labelled by its majority spin.

- **Parallel.** Emission at either interface takes a minority electron into a majority state. The two interfaces give $2(1-p)(1+p)=g_{AP}$.
- **Antiparallel,** left magnet up, right magnet down. Emission on the left turns down into up, which is minority to minority: $(1-p)^2$. Emission on the right turns up into down, which is majority to majority: $(1+p)^2$. The sum is $g_P$.

The inelastic weights are the elastic ones exchanged. With $g_{AP}=1$, $g_P=r$ and identical interfaces,

$$G_P=r+a(V),\qquad G_{AP}=1+r\,a(V),$$

where $a$ is the magnon contribution, zero at $V=0$ and $T=0$. The derivative of $(r+a)/(1+ra)$ with respect to $a$ is $(1-r^2)/(1+ra)^2<0$, so TMR falls as magnon channels open.

If the magnon spectrum is unknown, a parallel curve at one temperature cannot separate the mechanisms. At zero temperature a magnon of energy $\omega$ opens a channel at $e|V|=\omega$. A spectrum that contributes $b/\sqrt\omega$ per unit energy to $G_P/r$ gives

$$\int_0^{e|V|}\frac{b}{\sqrt\omega}\,d\omega=2b\sqrt{e|V|},$$

the same dip. This spectrum is chosen to make the copy exact; it is not typical of a magnet. At the surface of a simple ferromagnet the magnon density grows roughly as $\sqrt\omega$ at low energy. Neither that spectrum nor a constant one gives a second-derivative peak near 1.4 mV, so your peak speaks against these two simple cases, though not against magnons in general. For the exact copy, thermal smearing leaves the two bias dependences alike. With $v=eV/kT$, $w=\omega/kT$ and magnon occupation $n$, emission and absorption give a net current proportional to

$$(n+1)[S(v-w)-S(-v-w)]+n[S(v+w)-S(w-v)].$$

Using $S(u)-S(-u)=u$, this equals $S(v-w)-S(v+w)+(2n+1)v+w$. Its derivative is $S'(v-w)-S'(v+w)+1+2n$: the zero-temperature steps smeared by the same $h$, plus a bias-independent $2n$. The copied spectrum needs a low-energy cutoff, since the thermal term summed over $1/\sqrt\omega$ diverges. At zero temperature, a 1 meV gap would remove about 0.3 percentage points of the 2.2 % rise calculated below. At 4.2 K it would also move the second-derivative peak to about 2.3 mV, so the copy is then imperfect near zero bias. The term $2n$ also makes the zero-bias conductance depend more strongly on temperature. Between 4.2 and 77 K it rises by about 3 % in the magnon copy with a 1 meV gap, against 0.8 % in the Coulomb model. This is a useful second clue, although other thermal effects also change the zero-bias conductance.

The antiparallel curve separates the two models. For a relative parallel rise $x$, the common Coulomb factor gives the antiparallel state the same rise $x$. Magnons require $a=rx$ and give $ra=r^2x$, provided thermal magnons add little at zero bias. If $a(0)=a_0$ is not small, the ratio of the relative rises is $r(r+a_0)/(1+ra_0)$, the elastic $r$ times the measured zero-bias ratio. For the copy with a 1 meV gap and $r=2.5$ this is 6.2 at 4.2 K but 5.4 at 77 K. If both act additively, with parallel contributions $c$ (Coulomb) and $m$ (magnon),

$$x_P=c+m,\quad x_{AP}=c+r^2m\;\Rightarrow\; m=\frac{x_{AP}-x_P}{r^2-1}.$$

The method loses its power as $p\to0$, where $r\to1$.

### Numbers for a junction like yours

Take $D=0.30$ cm²/s, $N=130$ states/(eV nm³) and TMR = 150 %, so $r=2.5$ and $p=\sqrt{1.5/3.5}=0.65$. Then $\hbar D=0.01975$ eV nm², $U=1/130=0.0077$ eV nm³ and $b\simeq0.050$ eV$^{-1/2}$. At 50 mV the zero-temperature rise is $2b\sqrt{0.05}\simeq2.2$ %. Thermal smearing fills the minimum by 0.25 %, leaving 2.0 %.

If magnons caused that parallel rise instead, $a=2.5\times0.0197=0.049$. The antiparallel rise would be $2.5\times0.049\simeq12$ %, and the ratio $2.549/1.123=2.27$. With the parallel curve held the same in both explanations:

| Bias (mV) | P rise (%) | AP rise, Coulomb / magnon (%) | TMR, Coulomb / magnon (%) |
|---|---|---|---|
| 5 | 0.45 | 0.45 / 2.8 | 150 / 144 |
| 20 | 1.16 | 1.16 / 7.2 | 150 / 136 |
| 50 | 1.97 | 1.97 / 12.3 | 150 / 127 |

Line shape is a weaker clue. A constant magnon spectrum gives a linear rise at zero temperature. Matched to the Coulomb curve at 0 and 50 mV at 4.2 K, it differs by at most 0.40 % of $G$ in between.

With majority and minority diffusion constants of 0.36 and 0.24 cm²/s, Coulomb suppression alone lowers TMR from 149.8 to 148.4 %. That is far less than the 23 points in the magnon column, but the result depends strongly on the ratio of the two constants. With the parallel rise held at 2.0 %, the first-order formula gives a fall of about 8 points for a ratio of 3 and about 25 points for a ratio of 8. These cases need minority constants of about 0.11 and 0.06 cm²/s. At the carrier velocity used below, these mean free paths of about 0.1 and 0.06 nm are shorter than an atomic spacing, where the diffusive first-order treatment fails. A strong spin asymmetry lowers TMR as magnons do, but this model cannot show that it reaches the same size.

### How far to trust this in a real junction

These are rough parameters for disordered CoFeB, with an implied resistivity of 160 µΩ cm. Annealed, crystallised electrodes, common in junctions with high TMR, can conduct better, and the dip is then smaller: at 60 µΩ cm and the same $N$, the calculated rise is only 0.45 %. At 160 µΩ cm, a carrier velocity of roughly $3\times10^5$ m/s gives a mean free path of 0.3 nm, about an atomic spacing, so the diffusive description is marginal. The larger uncertainty is the interaction itself. Hartree terms, left out above, oppose the exchange term. With static screening as short-ranged as here, they nearly cancel exchange between equal spins, and Hartree terms between opposite spins could even turn the dip into a peak. Dynamic screening and the surface change the amplitude too. Treat $b$ as a scale for a possible dip, not as a prediction; doubling it gives a 3.9 % rise. For the rise up to 50 mV at 4.2 K, the three-dimensional formula gives 2.0 %, against layer-averaged values of 2.2 % for 20 nm electrodes and 3.8 % for 3 nm. Evaluated at the interface, which tunnelling samples, the rises are about 4.0 % and 4.5 %. The second-derivative peak also depends on thickness: at 4.2 K it lies near 1.3 mV (layer average) or 1.4 mV (interface) for 20 nm and near 1.1 mV for 3 nm, so a close match to 1.4 mV is not evidence for the Coulomb model. Thinner layers give a larger rise: for 3 nm, the layer-averaged rise between 5 and 50 mV is 1.1 % per electrode instead of 0.76 %. At 300 K the calculated bulk rise up to 50 mV shrinks to 0.3 %.

Barrier shape matters too. A simple 1.5 nm, 1 eV barrier with effective mass 0.4 $m_e$ adds a rise of roughly 0.5 to 0.7 % at 50 mV, depending on the tunnelling formula and the electrode bands assumed. In MgO, elastic transmission can depend on bias differently in the two states, and its spin filtering need not follow the density-product weights used here. The factor $r^2$ is then a guide, not a law. Unequal interfaces also make it depend on the sign of the bias: emission at one interface alone has the antiparallel weight $(1-p)^2$ for one sign and $(1+p)^2$ for the other. In this model, averaging the rises over both signs restores $r^2$. A series resistance of 1 % of the parallel junction resistance lowers the measured TMR to 148.5 %, but changes it by only 0.03 points between 0 and 50 mV at fixed junction bias. An unsuppressed leakage conductance $\ell$ is another caution: $(rF+\ell)/(F+\ell)$ depends on bias even when $F$ is common.

So measure both states at the same junction voltages and several temperatures. Equal relative rises favour a common suppression factor. An antiparallel rise near $r^2$ times the parallel one, each averaged over both bias signs, supports magnons, once bias-dependent elastic transmission and spin-dependent suppression have been bounded. The remaining values are in the numerical output below.

## Values computed for the example and the checks

```
Lattice test: width ratio for doubled q^2 = 1.88 (diffusion: 2)
Lattice test: weight inside twice the half-width = 0.701
Lorentzian value of that weight = 0.705
Density-of-states test, numeric/formula = 0.9984
Tunnel-current test, numeric/formula = 1.0004
Unequal-spin test, numeric/formula = 0.9983
Magnon copy of Coulomb dip, ratio of rises = 1.0000
Magnon weight AP/P from spin matrices = 2.5000
Diffusion constant D = 0.30 cm2/s
Total density of states = 130 per eV nm3
Implied resistivity = 160 microohm cm
hbar D = 0.01975 eV nm2
Screened interaction U = 0.00769 eV nm3
Square-root coefficient b = 0.0497 per sqrt(eV)
Temperature = 4.2 K, kT = 0.3619 meV
Zero-bias TMR = 150 %, r = 2.50, polarization p = 0.6547
Phi(0) = 1.2943
Thermal filling at V=0, 2 b sqrt(kT) Phi(0) = 0.245 %
Bias mV | P rise % | AP rise % Coulomb, magnon | TMR % Coulomb, magnon
    5 | 0.453 | 0.453, 2.83 | 150.0, 144.2
   10 | 0.746 | 0.746, 4.66 | 150.0, 140.6
   20 | 1.157 | 1.157, 7.23 | 150.0, 135.8
   50 | 1.971 | 1.971, 12.32 | 150.0, 127.0
Ratio of AP to P relative rise for magnons, r^2 = 6.25
Spin-channel sum, equal D: TMR at 0 and 50 mV = 150.000, 150.000 %
Same sum: G_P - G_AP grows from 0 to 50 mV by 1.98 %
Unequal D (majority, minority) = 0.36, 0.24 cm2/s
Unequal D: TMR at 0 and 50 mV = 149.82, 148.41 %
Coulomb peak in d2I/dV2 at 4.2 K = 1.41 mV
Largest gap, root dip vs constant magnon spectrum = 0.40 % of G
Rise at 50 mV with doubled amplitude = 3.93 %
Rise at 50 mV at 300 K = 0.301 %
Rise 5-50 mV per electrode, bulk = 0.759 %
Same, 20 nm film = 0.816 %
Same, 3 nm film = 1.116 %
Rough carrier velocity = 3.0e+05 m/s, mean free path = 0.30 nm
First-order correction L(0), cutoff 1/(mean free path) = 2.09 %
Relative error of U from finite screening length = 0.108 %
Barrier = 1.5 nm, 1.0 eV, mass 0.4 m_e
Rise at 50 mV from barrier shape alone = 0.61 %
Barrier field at 50 mV = 0.33 MV/cm
Series resistance 1 % of R_P: TMR 0, 50 mV = 148.51, 148.49 %
Magnon gap 1 meV: thermal-magnon offset in P = 0.0065 %
Part of P rise lost below that gap = 0.314 %
```
